\section*{Arrhenius Curvature and Barrier Variance for Parallel Surface Reaction Channels}

\section{What symmetry fixes}

Several reactions consume the same surface species in parallel. Channel $i$ has the rate constant
\begin{equation}
k_i=A_i e^{-\beta E_i},\qquad \beta=\frac{1}{k_BT},\qquad k=\sum_i k_i ,
\label{model}
\end{equation}
with $A_i>0$ and $E_i$ independent of temperature. The curvature of an Arrhenius plot is $(\ln k)''$, where a prime means $d/d\beta$. Since $\beta$ is an inverse energy, the curvature is an energy squared.

Each derivative of $k$ brings down one factor $-E_i$. With the flux fractions $w_i=k_i/k$ and the average $\langle X\rangle=\sum_i w_iX_i$, we have $k'/k=-\langle E\rangle$ and $k''/k=\langle E^2\rangle$. The second derivative of a logarithm is built from $k''/k$ and $(k'/k)^2$, so
\begin{equation}
(\ln k)''=a\langle E^2\rangle+b\langle E\rangle^2
\end{equation}
with pure numbers $a$ and $b$. Now raise every barrier by the same energy $\epsilon$. This multiplies $k$ by $e^{-\beta\epsilon}$ and adds a straight line to $\ln k$; neither the curvature nor any $w_i$ changes. The right side, however, changes by $(a+b)(2\epsilon\langle E\rangle+\epsilon^2)$. Hence $b=-a$, and the curvature is $a$ times the variance of the barriers. The derivation below gives $a=1$.

\section{The weights are product fractions}

Let $N$ be the population of the reactant state and $P_i$ the amount that has left through channel $i$. At fixed temperature and for irreversible channels,
\begin{equation}
\frac{dN}{dt}=-\sum_i k_iN=-kN,\qquad \frac{dP_i}{dt}=k_iN .
\end{equation}
With $N(0)=N_0$ and $P_i(0)=0$, the first equation gives $N=N_0e^{-kt}$, and integration of the second gives
\begin{equation}
P_i(t)=k_iN_0\int_0^t e^{-kt'}dt'=\frac{k_i}{k}N_0\left(1-e^{-kt}\right).
\end{equation}
Thus $k$ is the decay constant of the reactant, and $w_i$ is the fraction of the product formed by channel $i$, at every time. If the products can be told apart, the weights are measurable.

The reactant state must be the same for all channels. Here $k$ is the rate constant of an adsorbed complex, not a growth rate at fixed gas pressure, which also contains the coverage.

\section{Derivation}

From $k_i'=-E_ik_i$,
\begin{equation}
(\ln k)'=\frac{1}{k}\sum_i k_i'=-\sum_i w_iE_i=-\bar E .
\label{mean}
\end{equation}
The apparent activation energy, defined as $-(\ln k)'$, is therefore the flux-weighted mean $\bar E=\langle E\rangle$. The weights themselves depend on temperature:
\begin{equation}
w_i'=\frac{k_i'}{k}-\frac{k_i}{k}\frac{k'}{k}
=-w_iE_i+w_i\bar E=-w_i(E_i-\bar E).
\label{flow}
\end{equation}
Heating lowers $\beta$, so flux moves to channels whose barriers lie above the mean. The energies are constant, and differentiation of (\ref{mean}) gives
\begin{align}
(\ln k)''&=-\sum_i w_i'E_i=\sum_i w_i(E_i-\bar E)E_i \nonumber\\
&=\sum_i w_i(E_i-\bar E)^2+\bar E\sum_i w_i(E_i-\bar E).
\end{align}
The last sum vanishes by the definition of $\bar E$. Therefore
\begin{equation}
\boxed{\;\frac{d^2\ln k}{d\beta^2}=V,\qquad V=\sum_i w_i(E_i-\bar E)^2\;}
\label{theorem}
\end{equation}
with the weights taken at the temperature of the derivative.

The choice of abscissa matters. Against $1/T$ the curvature is $V/k_B^2$. Against $T$ itself, $d\beta/dT=-1/(k_BT^2)$ gives
\begin{equation}
\frac{d\bar E}{dT}=\frac{V}{k_BT^2},\qquad
\frac{d^2\ln k}{dT^2}=\frac{V}{k_B^2T^4}-\frac{2\bar E}{k_BT^3},
\label{drift}
\end{equation}
and the second expression is not a variance.

In a numerical implementation, subtract the largest value of $\ln A_i-\beta E_i$ before exponentiating, then normalise to obtain $w_i$. This common factor cancels. The centred sum in (\ref{theorem}) avoids the cancellation that occurs in $\langle E^2\rangle-\bar E^2$.

\section{Size, and the case of two channels}

All terms in $V$ are non-negative, and $V=0$ requires all energies to be equal. For an upper bound, note that $(E_i-E_{\min})(E_{\max}-E_i)\ge0$. Averaging this product gives
\begin{equation}
(E_{\min}+E_{\max})\bar E-\langle E^2\rangle-E_{\min}E_{\max}\ge0 .
\end{equation}
Subtracting $\bar E^2$ from both sides and rearranging,
\begin{equation}
V\le(E_{\max}-\bar E)(\bar E-E_{\min})\le\tfrac14(E_{\max}-E_{\min})^2 .
\label{bound}
\end{equation}
The last step holds because two numbers of fixed sum have the largest product when they are equal. A curvature $V$ thus demands a barrier range of at least $2\sqrt V$, provided that the model (\ref{model}) applies.

For two channels let $\Delta=E_2-E_1>0$. Then $E_1-\bar E=-w_2\Delta$ and $E_2-\bar E=w_1\Delta$, so
\begin{equation}
V=w_1w_2^2\Delta^2+w_2w_1^2\Delta^2=w_1w_2\Delta^2 .
\label{two}
\end{equation}
The ratio $w_2/w_1=(A_2/A_1)e^{-\beta\Delta}$ equals one at
\begin{equation}
\beta_*=\frac{\ln(A_2/A_1)}{\Delta},\qquad
V=\frac{\Delta^2}{4\cosh^2[\Delta(\beta-\beta_*)/2]} .
\label{cross}
\end{equation}
The second form follows from $w_1=1/(1+e^{-\Delta(\beta-\beta_*)})$ and $w_2=1-w_1$. The crossover lies at a positive temperature if $A_2>A_1$, that is, if the higher barrier has the larger prefactor. Far to either side of $\beta_*$ one channel carries nearly all the flux, and the plot is nearly straight even though the barriers differ.

\section{Finite temperature intervals}

Integration by parts gives, for any $\beta_0$ and $\beta_1$,
\begin{align}
\int_{\beta_0}^{\beta_1}(\beta_1-s)V(s)\,ds
&=\Big[(\beta_1-s)(\ln k)'\Big]_{\beta_0}^{\beta_1}+\int_{\beta_0}^{\beta_1}(\ln k)'ds\nonumber\\
&=(\beta_1-\beta_0)\bar E(\beta_0)+\ln\frac{k(\beta_1)}{k(\beta_0)} .
\label{remainder}
\end{align}
The left side is non-negative for either order of the limits, since both $\beta_1-s$ and $ds$ change sign together. Within the model, extrapolation along the tangent at $\beta_0$ therefore never overestimates $k$.

Apply (\ref{remainder}) at $\beta_1=\beta_0\pm h$ and add. The slopes cancel, leaving
\begin{align}
\hat V&\equiv\frac{\ln k(\beta_0+h)-2\ln k(\beta_0)+\ln k(\beta_0-h)}{h^2}\nonumber\\
&=\int_{-h}^{h}\frac{h-|t|}{h^2}V(\beta_0+t)\,dt .
\label{three}
\end{align}
The kernel has unit area, so three temperatures equally spaced in $\beta$ yield a local average of $V$. Its second moment is $h^2/6$, and the leading bias is $h^2V''/12$. If each $\ln k$ has an independent error of standard deviation $s$, the numerator has variance $(1+4+1)s^2$, and the standard error of $\hat V$ is $\sqrt6\,s/h^2$. A wider step reduces the noise but increases the size of the leading bias.

\section{Where constant prefactors enter}

Let each $k_i(\beta)$ now be any smooth positive function, and define $\varepsilon_i=-(\ln k_i)'$. The steps that led to (\ref{flow}) give $w_i'=-w_i(\varepsilon_i-\bar\varepsilon)$. But now the $\varepsilon_i$ also vary:
\begin{align}
(\ln k)''&=-\sum_i w_i'\varepsilon_i-\sum_i w_i\varepsilon_i'\nonumber\\
&=\sum_i w_i(\varepsilon_i-\bar\varepsilon)^2+\sum_i w_i(\ln k_i)'' .
\label{general}
\end{align}
The theorem is the case in which every channel alone has a straight Arrhenius plot. If all channels share a factor $g(\beta)$, the weights and the differences $\varepsilon_i-\varepsilon_j$ do not change, and the factor adds $(\ln g)''$ to $V$.

Steps in series behave in the opposite way. For irreversible steps the mean times $\tau_i=e^{\beta E_i}/A_i$ add to $\tau$, and we define the overall rate constant as $k_s=1/\tau$. This is the inverse mean passage time, equal to the steady turnover rate when the steps form a cycle; the decay of the population is not a single exponential, and at late times it follows the slower step. With $q_i=\tau_i/\tau$, $\tau'/\tau=\sum_i q_iE_i$ and $\tau''/\tau=\sum_i q_iE_i^2$, hence
\begin{equation}
(\ln k_s)''=-\left[\frac{\tau''}{\tau}-\left(\frac{\tau'}{\tau}\right)^2\right]
=-\sum_i q_i\Big(E_i-\sum_j q_jE_j\Big)^2 .
\end{equation}
A negative curvature of the intrinsic rate constant excludes (\ref{model}). A positive curvature does not prove it, because a single tunnelling channel also has positive curvature, as shown below.

\section{Worked example: a water pulse}

Consider the water half-reaction in the deposition of Al$_2$O$_3$ from trimethylaluminium and water. A water molecule adsorbed at a surface methyl group reacts by an ordered route, assisted by a neighbouring hydroxyl group, with $E_1=0.70$ eV and $A_1=10^{10}$ s$^{-1}$, or by a direct route with $E_2=0.95$ eV and $A_2=10^{13}$ s$^{-1}$. These are round model parameters of rough typical size, not computed barriers. The hydroxyl group is assumed to be present at every site. Assistance by a second water molecule would instead give this channel alone a further factor of coverage, and the two channels would no longer share one reactant state.

At 423.15 K, $\beta=27.424$ eV$^{-1}$, and the two rate constants are 46.01 and 48.46 s$^{-1}$. Their sum is 94.47 s$^{-1}$, so $w_1=0.487$ and $w_2=0.513$. Then
\begin{align}
\bar E&=0.487(0.70)+0.513(0.95)=0.828\ \text{eV},\\
V&=0.487(0.513)(0.25)^2=0.0156\ \text{eV}^2 .
\end{align}
As a numerical check, the rate equations were propagated for 0.01 s and $k$ was extracted from the surviving population. The second difference of $\ln k$, formed as in (\ref{three}) with $h=0.05$ eV$^{-1}$, is 0.015614 eV$^2$, against 0.015615 eV$^2$ from the variance.

This temperature is close to the crossover, $\beta_*=\ln(1000)/0.25=27.63$ eV$^{-1}$, or 420 K. By (\ref{drift}), the apparent energy rises there by $V\beta/T=0.0156(27.42)/423=1.0$ meV/K. Over the whole range:
\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $k$ (s$^{-1}$) & $\bar E$ (eV) & $V$ (eV$^2$)\\
373.15 & 4.99 & 0.774 & 0.0130\\
423.15 & 94.5 & 0.828 & 0.0156\\
573.15 & $5.13\times10^4$ & 0.916 & 0.0074
\end{tabular}
\end{center}

Extrapolate from 573.15 to 373.15 K along the tangent. The interval is $31.099-20.247=10.852$ eV$^{-1}$, so $\ln k$ is predicted to fall by $0.9159(10.852)=9.94$. The true value of $\ln k$ is higher than this prediction by 0.70: the actual rate constant is 2.0 times the extrapolated one.

The same curvature leaves only small residuals in a straight-line fit. A straight line through nine points equally spaced in $\beta$ over this range gives 0.852 eV and misses $\ln k$ by at most 0.123, a factor of 1.13 in $k$. Three points with $h=5$ eV$^{-1}$, at 358, 423 and 518 K, give $\hat V=0.0147$ eV$^2$. This is 6\% below the local value. The leading bias explains it: near $\beta_*$, (\ref{cross}) has $V''\approx-\Delta^2V/2$, so the relative bias is $-h^2\Delta^2/24=-6.5\%$. A scatter of 0.05 in each $\ln k$ gives a standard error of $\sqrt6(0.05)/25=0.0049$ eV$^2$, one third of the signal.

If the same two steps were in series, the curvature at 423.15 K would be $-0.0156$ eV$^2$. The magnitudes agree because $q_1=k_2/(k_1+k_2)=w_2$ and $q_2=w_1$, so that $q_1q_2=w_1w_2$.

\section{Effects outside the model}

The following factors are taken as common to both channels, so their curvatures add to $V$.

\subsection{Coverage at fixed pressure}

The observed rate per methyl group is $\theta k$, where $\theta$ is the probability that the group carries a water complex. Take independent sites of area $a_s$, unit sticking on empty sites, binding energy $Q$ and desorption rate $\nu e^{-\beta Q}$. The gas has pressure $p$, molecular mass $m$ and the temperature of the surface. The balance of adsorption and desorption is
\begin{equation}
\frac{\theta}{1-\theta}=e^x,\qquad
x=\ln\frac{p\,a_s}{\nu\sqrt{2\pi mk_BT}}+\beta Q .
\end{equation}
At fixed $p$ the gas flux varies as $\beta^{1/2}$, so $x'=Q+1/(2\beta)$ and $x''=-1/(2\beta^2)$. From $\theta=1/(1+e^{-x})$ follow $(\ln\theta)'=(1-\theta)x'$ and $\theta'=\theta(1-\theta)x'$, hence
\begin{equation}
(\ln\theta)''=(1-\theta)x''-\theta(1-\theta)x'^2<0 .
\end{equation}
Use the rough values $p=0.1$ Torr, $a_s=0.2$ nm$^2$, $Q=0.60$ eV and $\nu=10^{13}$ s$^{-1}$. At 423.15 K they give $\theta=0.101$ and a desorption rate of $7\times10^5$ s$^{-1}$, far above $k$, which justifies the neglect of reaction in the balance.

\subsection{Tunnelling of hydrogen}

At energy $y$ relative to its top, an inverted parabola of frequency $\omega$ transmits with the standard probability $1/(1+e^{-2\pi y/\hbar\omega})$. Relative to classical passage, the thermal rate is multiplied by
\begin{equation}
\kappa=\beta\int_{-\infty}^{\infty}\frac{e^{-\beta y}\,dy}{1+e^{-2\pi y/\hbar\omega}}
=\frac{u}{2\pi}\int_{-\infty}^{\infty}\frac{e^{-cz}\,dz}{1+e^{-z}},
\end{equation}
where $z=2\pi y/\hbar\omega$, $u=\beta\hbar\omega$ and $c=u/2\pi$. For $0<c<1$, call the last integral $I$ and close the contour along the line $\operatorname{Im}z=2\pi$, where the integrand is multiplied by $e^{-2\pi ic}$. The pole at $z=i\pi$ has residue $e^{-i\pi c}$, so $I(1-e^{-2\pi ic})=2\pi i\,e^{-i\pi c}$ and $I=\pi/\sin\pi c$. Thus
\begin{equation}
\kappa=\frac{u/2}{\sin(u/2)},\qquad
(\ln\kappa)''=\frac{(\hbar\omega)^2}{4\sin^2(u/2)}-\frac1{\beta^2}>0
\end{equation}
for $u<2\pi$. At small $u$ the curvature tends to $(\hbar\omega)^2/12$, since $1/\sin^2x\approx1/x^2+1/3$.

A rough barrier frequency of 1200 cm$^{-1}$, or 0.149 eV, gives $u=4.08$ and $\kappa=2.3$ at 423.15 K. Cutting the integral off at a foot 0.70 eV below the top lowers the tunnelling curvature by 2\% at 373.15 K and by less than 1\% at 423.15 K. This checks the cut-off, not the parabolic shape, which matters more. A symmetric Eckart barrier 0.70 eV high, with the same frequency at its top, is wider below the top and gives curvatures of 0.0042 and 0.0034 eV$^2$ at 373.15 and 423.15 K, against 0.0092 and 0.0056 eV$^2$ for the parabola. The tunnelling entries below use the parabola and are uncertain by about a factor of two.

\subsection{Prefactor and disorder}

A prefactor proportional to $T$ contributes $(-\ln\beta)''=1/\beta^2$. Suppose also that a Gaussian static shift $\delta$ of standard deviation $\sigma$ moves both barriers at a site. Completing the square gives $\langle e^{-\beta\delta}\rangle=e^{\beta^2\sigma^2/2}$, which adds $\sigma^2$. This applies to the initial rate: the fast sites react first, and the later decay is not a single exponential. We take $\sigma=0.05$ eV. For this value the initial limit is approached slowly: if the rate is taken as $-\ln S/t$ from the surviving fraction $S$ at a fixed conversion, the disorder term falls from 0.0025 eV$^2$ to about 0.002 eV$^2$ at 1\% conversion and below 0.001 eV$^2$ at 10\%.

\subsection{Reading a measured curvature}

The contributions, in eV$^2$, are:
\begin{center}
\begin{tabular}{lcc}
 & 373.15 K & 423.15 K\\
Barrier variance $V$ & $+0.0130$ & $+0.0156$\\
Tunnelling & $+0.0092$ & $+0.0056$\\
Prefactor $\propto T$ & $+0.0010$ & $+0.0013$\\
Disorder & $+0.0025$ & $+0.0025$\\
Sum, fixed coverage & $+0.0257$ & $+0.0251$\\
Coverage & $-0.0950$ & $-0.0354$\\
Sum, fixed pressure & $-0.0693$ & $-0.0103$
\end{tabular}
\end{center}

The sums were formed before rounding. With the parabolic estimate of tunnelling, the total at fixed coverage is 1.6 times the variance of the two barriers at 423.15 K and twice that variance at 373.15 K. If the total at 423.15 K were inserted in (\ref{bound}), it would demand a barrier range of at least $2\sqrt{0.0251}=0.32$ eV, although the two barriers differ by 0.25 eV. Tunnelling is the largest of the three added terms at both temperatures.

With these rough values, the sign at fixed pressure is reversed at both temperatures. The Arrhenius plot of the observed rate is concave there, although its chemistry consists of parallel channels. At higher temperatures $\theta$ falls and the coverage term shrinks; with these values the total turns positive near 435 K. A negative curvature of $\theta k$ is therefore no evidence against parallel channels; $\theta$ must first be measured or modelled and divided out.

Without the tunnelling and disorder factors, $\theta k$ is $0.521(4.99)=2.6$ s$^{-1}$ at 373.15 K and $0.1012(94.47)=9.6$ s$^{-1}$ at 423.15 K, or times of roughly 0.4 and 0.1 s; tunnelling would shorten these times. Disorder raises the initial rate but lengthens the mean reaction time, by the factor $\langle e^{\beta\delta}\rangle=e^{\beta^2\sigma^2/2}$, because the slow sites react last. The coverage term depends strongly on the binding energy and the desorption prefactor, for which only rough values were used. Even the sign of the total can depend on them: with $Q=0.55$ eV instead of 0.60 eV, the curvature at fixed pressure and 423.15 K would be positive. For the present numbers, holding the pressure fixed instead of the coverage moves the curvature at 423.15 K from $+0.025$ to $-0.010$ eV$^2$. Methyl groups also disappear during the pulse, and their neighbours may change the barriers, which the model leaves out. To use (\ref{theorem}) on such a surface, compare initial rates at the same surface composition, divide out $\theta$, and subtract estimates of the tunnelling, prefactor and disorder terms before reading the remainder as the variance of the channel barriers. This reading requires that the subtracted factors be common to all channels. If the routes have different barrier frequencies, for example, subtracting the flux-weighted mean of their own curvatures leaves the variance of the $\varepsilon_i$ in (\ref{general}), not that of the $E_i$.

\section*{Table of computed values}
\begin{verbatim}
Barriers, assisted and direct: 0.70, 0.95 eV
Prefactors, assisted and direct: 1.0e+10, 1.0e+13 1/s
T = 373.15 K: beta = 31.099 1/eV
  k assisted, direct, total = 3.514, 1.477, 4.99 1/s
  flux fractions assisted, direct = 0.7041, 0.2959
  mean energy = 0.7740 eV, variance = 0.013021 eV^2
T = 423.15 K: beta = 27.424 1/eV
  k assisted, direct, total = 46.01, 48.46, 94.47 1/s
  flux fractions assisted, direct = 0.4871, 0.5129
  mean energy = 0.8282 eV, variance = 0.015615 eV^2
T = 573.15 K: beta = 20.247 1/eV
  k assisted, direct, total = 6995, 4.431e+04, 5.131e+04 1/s
  flux fractions assisted, direct = 0.1363, 0.8637
  mean energy = 0.9159 eV, variance = 0.007359 eV^2
Second difference of ln k at 423.15 K: 0.015614 eV^2
Crossover: beta = 27.631 1/eV, T = 420.0 K
Largest possible variance: 0.015625 eV^2
Drift of apparent energy at 423.15 K: 1.012 meV/K
Tangent from 573.15 K to 373.15 K: ln k too low by 0.7013
  true k / extrapolated k = 2.016
Straight-line fit, 9 points: energy = 0.8522 eV
  largest misfit in ln k = 0.1227
Three-point estimate, step 5.0 1/eV: 0.01469 eV^2
  temperatures = 357.9, 423.1, 517.5 K
  error for scatter 0.05 in ln k = 0.00490 eV^2
Same two steps in series at 423.15 K: curvature = -0.015614 eV^2
Water: 0.1 Torr, site 0.2 nm^2, binding 0.60 eV, desorption prefactor 1.0e+13 1/s
Barrier frequency 1200 1/cm = 0.1488 eV; disorder 0.05 eV
Neglected effects at 373.15 K (curvatures in eV^2):
  coverage = 0.5210, desorption rate = 7.88e+04 1/s
  u = 4.627, tunnelling factor = 3.140
  barrier variance +0.01302, coverage term -0.09497
  tunnelling +0.00916 (finite foot +0.00898)
  prefactor ~ T +0.00103, disorder +0.00250
  sum at fixed pressure -0.06925, at fixed coverage +0.02572
Neglected effects at 423.15 K (curvatures in eV^2):
  coverage = 0.1012, desorption rate = 7.14e+05 1/s
  u = 4.080, tunnelling factor = 2.287
  barrier variance +0.01561, coverage term -0.03537
  tunnelling +0.00563 (finite foot +0.00562)
  prefactor ~ T +0.00133, disorder +0.00250
  sum at fixed pressure -0.01030, at fixed coverage +0.02507
\end{verbatim}
